**Wurtzite polarization and the internal parameter: Born-charge slope, model test and GaN–AlN comparison**

At fixed lattice constants and zero field, the polarization changes by −4Z\*(u − 3/8)/(√3 a²) to first order, in elementary charges per area. Here u is the axial bond length divided by c, a is the in-plane lattice constant, and Z\* is the cation's axial Born charge. In an sp³ tight-binding crystal with round parameters, the program asserts that the slope from linear response agrees with Berry-phase finite differences to within 0.1%. It also asserts the zincblende and layered reference values, the centroid and equal-bond geometry, k-mesh convergence, and bounds on the nonlinear remainders. The model gives Z\* = 2.41 e, of which 1.32 e is charge flowing through the bonds. In this model, at c/a = 1.60 with equal bonds, the direct effect of c cancels about half of the effect of u; this fraction depends on the model parameters and does not carry over to GaN or AlN. With rough material inputs, the displacement terms are about −0.02 C/m² for GaN and −0.07 C/m² for AlN, and the difference comes mainly from u − 3/8. These terms are not total spontaneous polarizations, because the value at u = 3/8 is not computed for either material.

## Verification by program

```python
# Result under test: at fixed a and c, the wurtzite polarization along z obeys
#     P(u) = P(3/8) - 4 Z (u - 3/8) / (sqrt(3) a^2) + second order,
# in units of the elementary charge per area.
# a, c: lattice constants; u: axial cation-to-anion bond length divided by c;
# Z: axial Born charge of the cation; +z: from cation to anion on that bond.
# Quantum test: sp3 tight binding with hopping only between anion and cation,
# a diagonal position operator, core charges +3 and +5, 8 electrons per pair.
# Zero of P: zincblende with the same in-plane lattice constant.
from itertools import product
import numpy as np
from scipy import constants
from scipy.optimize import brentq

A = 3.2
C = A * np.sqrt(8 / 3)
IDEAL = 3 / 8
BOND = IDEAL * C
ANION_LEVELS = [-12.0, 0.0, 0.0, 0.0]
CATION_LEVELS = [3.0, 8.0, 8.0, 8.0]
SS, SP, PP_SIGMA, PP_PI = -2.5, 3.0, 5.0, -1.5
TO_SI = constants.e * 1e20


def crystal(a, height, cation_sites, shift):
    cell = np.array([[a, 0, 0], [-a / 2, np.sqrt(3) * a / 2, 0],
                     [0, 0, height]])
    cations = np.array(cation_sites) @ cell
    anions = cations + np.array([0, 0, shift * height])
    return cell, anions, cations


def wurtzite(a, c, u):
    return crystal(a, c, [(1/3, 2/3, 0), (2/3, 1/3, 1/2)], u)


def hopping(vector):
    length = np.linalg.norm(vector)
    cosines = vector / length
    block = np.zeros((4, 4))
    block[0, 0] = SS
    block[0, 1:] = SP * cosines
    block[1:, 0] = -SP * cosines
    block[1:, 1:] = ((PP_SIGMA - PP_PI) * np.outer(cosines, cosines)
                     + PP_PI * np.eye(3))
    return block * (BOND / length)**2


def find_bonds(structure):
    cell, anions, cations = structure
    pairs, vectors = [], []
    for i, j in product(range(len(anions)), range(len(cations))):
        for cell_shift in product((-1, 0, 1), repeat=3):
            vector = cations[j] + np.array(cell_shift) @ cell - anions[i]
            if np.linalg.norm(vector) < 0.85 * cell[0, 0]:
                pairs.append((i, j))
                vectors.append(vector)
    return pairs, np.array(vectors), np.array([hopping(v) for v in vectors])


def bloch_matrix(k, pairs, vectors, blocks, n_pairs, onsite=True):
    m = 4 * n_pairs
    h = np.zeros(k.shape[:-1] + (2 * m, 2 * m), complex)
    for (i, j), vector, block in zip(pairs, vectors, blocks):
        phase = np.exp(1j * (k @ vector))[..., None, None]
        h[..., 4*i:4*i+4, m+4*j:m+4*j+4] += phase * block
    h[..., m:, :m] = np.conj(np.swapaxes(h[..., :m, m:], -1, -2))
    if onsite:
        h += np.diag(ANION_LEVELS * n_pairs + CATION_LEVELS * n_pairs)
    return h


def k_strings(cell, n_plane, n_z):
    b = 2 * np.pi * np.linalg.inv(cell).T
    plane = np.array([(i * b[0] + j * b[1]) / n_plane
                      for i in range(n_plane) for j in range(n_plane)])
    along = np.arange(n_z + 1)[:, None] * b[2] / n_z
    return plane[:, None, :] + along[None, :, :]


def electron_offset(structure, n_plane=8, n_z=24):
    """Sum of Wannier-centre heights relative to the anions, one spin."""
    cell, anions, _ = structure
    m = 4 * len(anions)
    k = k_strings(cell, n_plane, n_z)
    h = bloch_matrix(k, *find_bonds(structure), len(anions))
    valence = np.linalg.eigh(h)[1][..., :m]
    estimates = []
    for stride in (1, 2):
        v = valence[:, ::stride]
        # The projection on anion orbitals fixes the branch of every link.
        projection = np.linalg.det(v[..., :m, :])
        overlap = np.conj(np.swapaxes(v[:, :-1], -1, -2)) @ v[:, 1:]
        links = np.angle(np.linalg.det(overlap) * projection[:, :-1]
                         * np.conj(projection[:, 1:]))
        estimates.append(-cell[2, 2] / (2*np.pi) * links.sum(axis=1).mean())
    return (4 * estimates[0] - estimates[1]) / 3


def polarization(a, c, u, n_plane=8):
    structure = wurtzite(a, c, u)
    ionic = 2 * 3 * (IDEAL - u) * c
    electronic = -2 * electron_offset(structure, n_plane)
    return (ionic + electronic) / np.linalg.det(structure[0])


def born_charge_response(a, c, u):
    """Static and dynamical parts of the cation charge, and the band gap."""
    structure = wurtzite(a, c, u)
    pairs, vectors, blocks = find_bonds(structure)
    k = k_strings(structure[0], 8, 24)[:, :-1]
    energy, states = np.linalg.eigh(bloch_matrix(k, pairs, vectors, blocks, 2))
    v, empty = states[..., :8], states[..., 8:]
    step = 1e-4
    plus = find_bonds(wurtzite(a, c, u + step / c))[2]
    minus = find_bonds(wurtzite(a, c, u - step / c))[2]
    d_move = bloch_matrix(k, pairs, vectors, (plus - minus) / (2 * step),
                          2, False)
    d_k = bloch_matrix(k, pairs, vectors,
                       1j * vectors[:, 2, None, None] * blocks, 2, False)
    bra = np.conj(np.swapaxes(v, -1, -2))
    move_vc, k_vc = bra @ d_move @ empty, bra @ d_k @ empty
    difference = energy[..., :8, None] - energy[..., None, 8:]
    curvature = -2 * np.imag(move_vc * np.conj(k_vc) / difference**2)
    flow = curvature.sum(axis=(-1, -2)).mean()
    anion_electrons = (abs(v[..., :8, :])**2).sum(axis=(-1, -2)).mean()
    gap = energy[..., 8].min() - energy[..., 7].max()
    return anion_electrons - 5, flow, gap


# Geometry, including a strongly non-ideal axial ratio.
pairs, vectors, _ = find_bonds(wurtzite(A, 1.5 * A, IDEAL))
first = np.array([v for p, v in zip(pairs, vectors) if p[0] == 0])
assert len(first) == 4 and abs(first[:, 2].mean()) < 1e-12


def bond_difference(u, c):
    pairs, vectors, _ = find_bonds(wurtzite(A, c, u))
    near = np.array([v for p, v in zip(pairs, vectors) if p[0] == 0])
    length = np.linalg.norm(near, axis=1)
    return length[near[:, 2] < 0].mean() - length[near[:, 2] > 0].mean()


c_flat = 1.60 * A
u_equal = brentq(bond_difference, 0.35, 0.41, args=(c_flat,))
assert abs(u_equal - (0.25 + A**2 / (3 * c_flat**2))) < 1e-9

# Reference structures.
zincblende = crystal(A, 1.5 * C, [(0, 0, 0), (1/3, 2/3, 1/3),
                                  (2/3, 1/3, 2/3)], 1/4)
zb_offset = electron_offset(zincblende)
assert abs(zb_offset) < 2e-3
p_layered = polarization(A, C, 0.5)
layer_constant = np.sqrt(3) / (2 * A**2)
assert abs(p_layered + layer_constant) < 1e-6

# Born charge from linear response against Berry-phase finite differences.
static, dynamic, gap = born_charge_response(A, C, IDEAL)
z_model = static + dynamic
assert gap >= 3 and z_model > 0
slope_u = -4 * z_model / (np.sqrt(3) * A**2)
du = 0.001
slope_berry = (polarization(A, C, IDEAL + du)
               - polarization(A, C, IDEAL - du)) / (2 * du)
assert abs(slope_berry / slope_u - 1) < 1e-3
p_ideal = polarization(A, C, IDEAL)
assert abs(p_ideal - polarization(A, C, IDEAL, 10)) < 3e-5

changes = []
for shift in (0.002, 0.007):
    actual = polarization(A, C, IDEAL + shift) - p_ideal
    linear = slope_u * shift
    assert abs(actual - linear) < 0.05 * abs(linear)
    changes.append((shift, actual, linear))

# Direct effect of c at fixed u, then the combined change at equal bonds.
dln = 0.005
slope_c = (polarization(A, C * np.exp(dln), IDEAL)
           - polarization(A, C * np.exp(-dln), IDEAL)) / (2 * dln)
assert abs(slope_u) > 3 * abs(slope_c)
part_c = slope_c * np.log(c_flat / C)
part_u = slope_u * (u_equal - IDEAL)
flat_change = polarization(A, c_flat, u_equal) - p_ideal
assert abs(flat_change - part_c - part_u) < 0.10 * abs(part_u)

print("MODEL CRYSTAL (round parameters)")
print(f"a = {A:.2f} angstrom, c = {C:.4f} angstrom, bond = {BOND:.4f} angstrom")
print("anion s, p levels (eV):", ANION_LEVELS[0], ANION_LEVELS[1])
print("cation s, p levels (eV):", CATION_LEVELS[0], CATION_LEVELS[1])
print("hoppings ss, sp, pp-sigma, pp-pi (eV):", SS, SP, PP_SIGMA, PP_PI)
print(f"band gap on k mesh = {gap:.3f} eV")
print(f"static cation charge = {static:.4f} e")
print(f"dynamical charge = {dynamic:.4f} e")
print(f"Born charge Z = {z_model:.4f} e")
print(f"dP/du, linear response = {slope_u:.5f} e/angstrom^2")
print(f"dP/du, Berry phase = {slope_berry:.5f} e/angstrom^2")
print(f"dP/dln(c) at fixed a, u = {slope_c:.5f} e/angstrom^2")
print(f"ratio of u to ln(c) slopes = {abs(slope_u / slope_c):.2f}")
print(f"P at u=3/8, ideal c/a = {p_ideal:.6f} e/angstrom^2")
print(f"zincblende electron offset = {zb_offset:.2e} angstrom")
print(f"P at u=1/2 = {p_layered:.6f} e/angstrom^2")
for shift, actual, linear in changes:
    print(f"u-3/8={shift:.3f}: Berry change = {actual:.6f} e/angstrom^2")
    print(f"  linear change = {linear:.6f} e/angstrom^2")
    print(f"  nonlinear remainder = {100*(actual/linear-1):.2f} percent")
print(f"c/a = {c_flat/A:.2f}: equal-bond u = {u_equal:.5f}")
print(f"  linear part from c = {part_c:.6f} e/angstrom^2")
print(f"  linear part from u = {part_u:.6f} e/angstrom^2")
print(f"  full Berry change = {flat_change:.6f} e/angstrom^2")

# Rough material inputs: a in angstrom, u - 3/8, and Z in elementary charges.
materials = {"GaN": (3.2, 0.002, 2.7), "AlN": (3.1, 0.007, 2.6)}
terms = {}
print("MATERIAL COMPARISON (rough inputs, displacement term only)")
for name, (a, shift, charge) in materials.items():
    slope = -4 * charge / (np.sqrt(3) * a**2)
    terms[name] = slope * shift
    print(f"{name}: a={a:.1f} angstrom, u-3/8={shift:.3f}, Z={charge:.1f} e")
    print(f"  dP/du = {slope:.4f} e/angstrom^2")
    print(f"  displacement term = {terms[name]:.5f} e/angstrom^2")
    print(f"  displacement term = {terms[name]*TO_SI:.3f} C/m^2")
    print(f"  change per 0.001 in u = {slope*0.001:.5f} e/angstrom^2")
    print(f"  layered-reference constant = "
          f"{np.sqrt(3)/(2*a**2):.4f} e/angstrom^2")
gan, aln = materials["GaN"], materials["AlN"]
print(f"AlN/GaN ratio of displacement terms = {terms['AlN']/terms['GaN']:.2f}")
print(f"  factor from u-3/8 = {aln[1]/gan[1]:.2f}")
print(f"  factor from Z = {aln[2]/gan[2]:.3f}")
print(f"  factor from 1/a^2 = {(gan[0]/aln[0])**2:.3f}")
print("success")
```

It prints:

```
MODEL CRYSTAL (round parameters)
a = 3.20 angstrom, c = 5.2256 angstrom, bond = 1.9596 angstrom
anion s, p levels (eV): -12.0 0.0
cation s, p levels (eV): 3.0 8.0
hoppings ss, sp, pp-sigma, pp-pi (eV): -2.5 3.0 5.0 -1.5
band gap on k mesh = 8.049 eV
static cation charge = 1.0888 e
dynamical charge = 1.3172 e
Born charge Z = 2.4060 e
dP/du, linear response = -0.54262 e/angstrom^2
dP/du, Berry phase = -0.54262 e/angstrom^2
dP/dln(c) at fixed a, u = -0.07221 e/angstrom^2
ratio of u to ln(c) slopes = 7.51
P at u=3/8, ideal c/a = 0.000016 e/angstrom^2
zincblende electron offset = -1.51e-06 angstrom
P at u=1/2 = -0.084573 e/angstrom^2
u-3/8=0.002: Berry change = -0.001083 e/angstrom^2
  linear change = -0.001085 e/angstrom^2
  nonlinear remainder = -0.17 percent
u-3/8=0.007: Berry change = -0.003777 e/angstrom^2
  linear change = -0.003798 e/angstrom^2
  nonlinear remainder = -0.56 percent
c/a = 1.60: equal-bond u = 0.38021
  linear part from c = 0.001474 e/angstrom^2
  linear part from u = -0.002826 e/angstrom^2
  full Berry change = -0.001304 e/angstrom^2
MATERIAL COMPARISON (rough inputs, displacement term only)
GaN: a=3.2 angstrom, u-3/8=0.002, Z=2.7 e
  dP/du = -0.6089 e/angstrom^2
  displacement term = -0.00122 e/angstrom^2
  displacement term = -0.020 C/m^2
  change per 0.001 in u = -0.00061 e/angstrom^2
  layered-reference constant = 0.0846 e/angstrom^2
AlN: a=3.1 angstrom, u-3/8=0.007, Z=2.6 e
  dP/du = -0.6248 e/angstrom^2
  displacement term = -0.00437 e/angstrom^2
  displacement term = -0.070 C/m^2
  change per 0.001 in u = -0.00062 e/angstrom^2
  layered-reference constant = 0.0901 e/angstrom^2
AlN/GaN ratio of displacement terms = 3.59
  factor from u-3/8 = 3.50
  factor from Z = 0.963
  factor from 1/a^2 = 1.066
success
```
